# Why titanium's +4 in titanium tetrachloride is not its atomic charge

**Definitions and conventions.** Charges are in units of the elementary charge $e$. The oxidation state of an atom is a count: each electron pair shared between two partners is assigned wholly to the partner that holds more of it, and the electrons left to the atom are subtracted from its nuclear charge. An atomic charge is a sum:

$$q_A = Z_A - N_A ,$$

where $Z_A$ is the nuclear charge and $N_A$ the mean number of electrons that some stated rule gives to atom $A$. The electron density of a molecule is continuous and carries no labels, so a rule is needed. Four are used here.

- Mulliken: $N_A=\sum_{\mu\in A}(PS)_{\mu\mu}$, with $P$ the density matrix and $S$ the overlap matrix of the atomic basis functions $\mu$.
- Löwdin: the same sum with $S^{1/2}PS^{1/2}$, that is, after symmetric orthogonalization of the basis.
- Meta-Löwdin: the orthogonalization treats core, valence and remaining atomic functions as separate sets, which limits the mixing of valence functions with diffuse ones. Which functions count as valence is a further choice; here titanium's valence set is 4s and 3d, and its 4p functions are placed in the remaining set.
- Hirshfeld: each point in space is divided in proportion to the densities of neutral, spherical free atoms placed at the nuclei. These densities are also a choice; here they come from spherically averaged, spin-restricted Hartree–Fock atoms in the def2-SVP basis.

The molecule is isolated, with fixed nuclei and all electrons paired, and is described by a single determinant without relativity.

## The belief and its appeal

The belief is that titanium in TiCl4 is a Ti$^{4+}$ ion surrounded by four Cl$^-$ ions, so that +4 is the charge one would find on the metal.

Much speaks for it. Chlorine is the more electronegative element, so the count gives every bonding pair to chlorine. Titanium keeps the 18 electrons of an argon core, and $22-18=+4$. The four chlorines at −1 balance this, as a neutral molecule requires. The count also works in chemistry: in the overall deposition reaction TiCl4 + 2 H2O → TiO2 + 4 HCl, titanium is +4 on both sides, so no reducing agent is needed. A number that balances charges and reactions looks like a measured charge.

But the count uses only the answer to a yes-or-no question, namely who holds more of each pair. How much more does not enter.

## One shared pair

Take one ligand orbital $L$ at energy 0 and one metal orbital $M$ at energy $\Delta>0$, orthogonal to each other and coupled by a real matrix element $\beta$. A pair occupies

$$\psi=\cos\theta\,L+\sin\theta\,M ,\qquad \lambda=\sin^2\theta ,$$

where $\lambda$ is the metal's share. The energy per electron is

$$E=\Delta\sin^2\theta+2\beta\sin\theta\cos\theta
=\frac{\Delta}{2}-\frac{\Delta}{2}\cos2\theta+\beta\sin2\theta .$$

The last two terms are the scalar product of the unit vector $(\cos2\theta,\sin2\theta)$ with $(-\Delta/2,\beta)$. It is lowest when the two are antiparallel, so

$$\cos2\theta=\frac{\Delta/2}{\sqrt{\Delta^2/4+\beta^2}}=\frac{\Delta}{\sqrt{\Delta^2+4\beta^2}} .$$

With $\sin^2\theta=(1-\cos2\theta)/2$ this gives

$$\lambda=\frac12\left(1-\frac{\Delta}{\sqrt{\Delta^2+4\beta^2}}\right).$$

For the round values $\Delta=4$ eV and $\beta=2$ eV, the root is $\sqrt{32}=5.66$ eV and $\lambda=\tfrac12(1-0.707)=0.146$.

Suppose a metal had four such pairs and a formal count of +4. Its charge would be $4-4\cdot2\lambda=4-8\lambda$, here +2.83. As $\beta/\Delta\to0$ the share vanishes and the charge reaches +4. As $\beta/\Delta\to\infty$ the share approaches ½ and the charge approaches 0. The count is +4 all the way, because $\lambda<\tfrac12$ for every $\Delta>0$. At $\Delta=0$ the pair is held equally and the count has no answer; for $\Delta<0$ it jumps. The count is therefore robust when shares are far from one half, and for the same reason it cannot report the charge.

## All pairs together

TiCl4 has 90 electrons in 45 occupied orbitals, many of which spread over several atoms. Divide the molecule into two parts, Ti and Cl4, and let $w$ be the operator that selects the Ti part. For Löwdin and meta-Löwdin, $w$ projects onto the orthogonalized Ti functions. For Hirshfeld it is a function of position between 0 and 1. Define

$$A_{ij}=\langle i|w|j\rangle$$

for the orthonormal occupied orbitals $i,j$. A rotation among occupied orbitals leaves the determinant unchanged up to a phase, so we may choose the orbitals that diagonalize $A$. Its eigenvalues $\lambda_k$ are mean values of $w$ and lie between 0 and 1. The Cl4 part is selected by $1-w$, so its shares in the same orbitals are $1-\lambda_k$. Each orbital holds two electrons, hence

$$q=22-2\sum_k\lambda_k ,\qquad
\mathrm{OS}=22-2\sum_k r_k ,$$

where $r_k=1$ if $\lambda_k>\tfrac12$ and $r_k=0$ if $\lambda_k<\tfrac12$. The charge sums the shares; the oxidation state OS sums the same shares after rounding.

The difference can be tied to sharing. Let $m_k$ be the smaller of $\lambda_k$ and $1-\lambda_k$, which is the rounding error $|\lambda_k-r_k|$. Since $1-m_k\ge\tfrac12$, we have $m_k\le2m_k(1-m_k)$. Therefore

$$|\mathrm{OS}-q|\le2\sum_k m_k\le4\sum_k m_k(1-m_k)=4\sum_k\lambda_k(1-\lambda_k)\equiv B .$$

The sharing index $B$ is zero when each pair lies wholly on one side. If the charge differs from the count, pairs are shared under the chosen rule. The converse does not hold: a loss from core pairs could cancel a gain from bonding pairs, and the two numbers would then agree despite sharing.

Mulliken charges stand outside this argument, because the Mulliken rule does not guarantee shares between 0 and 1. They are treated separately below.

## The numbers for TiCl4

TiCl4 can serve as a precursor for atomic layer deposition of TiO2 and TiN. The Ti–Cl distance is set to 2.17 Å, a chosen input close to the gas-phase value of about 2.2 Å, with tetrahedral symmetry. At the RHF/def2-SVP level, one and the same determinant gives these Ti charges:

| Rule | Charge ($e$) |
|---|---|
| Mulliken | +0.92 |
| Löwdin | −0.11 |
| Meta-Löwdin | +1.46 |
| Hirshfeld | +0.65 |

None is near +4. They differ among themselves by up to 1.57, although the wave function is the same. One is slightly negative, so even the weaker statement that a population analysis must give titanium a positive charge is false. Two entries also depend on settings inside the rule. Counting titanium's 4p functions as valence lowers the meta-Löwdin charge from +1.46 to +0.20, with the count still +4. Building the Hirshfeld weights from spherically averaged unrestricted atoms gives +0.75 for titanium in 3d$^2$4s$^2$ and +1.05 for 3d$^3$4s$^1$. The numbers below use the settings stated at the start.

The meta-Löwdin shares show how the count and the charge arise together. Nine shares are close to 1 and supply 17.999 electrons: this is the argon core. The next are 0.249 (three times), 0.217 (once), 0.132 (twice) and 0.012 (three times). With the small remainder, the shares beyond the ninth supply 2.540 electrons. Thus

$$q=22-17.999-2.540=+1.461 ,\qquad \mathrm{OS}=22-2\cdot9=+4 .$$

The degeneracies 3, 1, 2 are those expected in a tetrahedral field if titanium's d functions (a triplet and a doublet) and its 4s function (a singlet) take part; this assignment is read from the pattern and was not computed separately. The Mulliken d population is 2.0 electrons, where the formal label is d$^0$.

The Hirshfeld rule gives the same count from different shares. Its nine largest supply 17.772 electrons, because the rule cedes a little of the core region to chlorine, and the rest supply 3.576. The charge is $22-17.772-3.576=+0.652$. The Löwdin count is +4 as well, with a largest bonding share of 0.333. Under all three rules the shares stay well away from one half, which is why the integer is the same while the charges are not. The bound is respected: for meta-Löwdin, $4-1.461=2.539$ against $B=4.006$.

## How often is titanium found as Ti$^{4+}$?

The charge is a mean, and one may ask for the probability that the Ti part holds 18 electrons at once. Let $p_N$ be the probability of $N$ electrons there, and form $G(z)=\sum_N p_Nz^N$. Each electron contributes the factor $1-w+zw$: it is either outside Ti, or inside and counted by one power of $z$. For the Hirshfeld rule, where $w$ is a fraction, this means that an electron found at a point is assigned to Ti at random with probability $w$ at that point. The mean value of a product of identical one-electron operators in a determinant is the determinant of their matrix elements, separately for each spin. With two equal spin sets,

$$G(z)=\left[\det\bigl(1+(z-1)A\bigr)\right]^2=\prod_k\left(1-\lambda_k+z\lambda_k\right)^2 .$$

This is the generating function of independent yes-or-no events, two for each $\lambda_k$. When the nine core shares are practically 1, having 18 electrons means that every other event fails. From the meta-Löwdin shares listed above,

$$p_{18}\approx\left[0.751^3\cdot0.783\cdot0.868^2\cdot0.988^3\right]^2\approx0.058 .$$

The full set gives 0.0575. So titanium carries the ionic electron number with a probability of about 6 % under this rule, and the most probable number is 20. The Hirshfeld rule gives 3.5 % and the Löwdin rule 1.0 %; meta-Löwdin with 4p counted as valence gives 1.3 %. For Hirshfeld the core shares are further from 1, so 18 electrons can also arise when a core loss offsets a gain: with unrestricted free atoms the total is 3.9 %, of which the purely ionic pattern is 1.8 %. The reference for these figures is not 100 %. The determinant of unmixed ions introduced in the next section gives only 54 % under meta-Löwdin, about 12 % under Löwdin and about 15 % under Hirshfeld with unrestricted free atoms, so part of the smallness belongs to the rule. These figures belong to a single determinant; electron correlation beyond it is not included, and its effect on the distribution was not determined.

## Is covalency the whole reason?

It is tempting to replace the first belief by a second: that the gap between +4 and the computed charge measures covalency. This needs a control. Take the occupied orbitals of free Ti$^{4+}$ and free Cl$^-$, place them at the nuclei of the molecule, and form one determinant from them. No orbital has been allowed to mix with those of another atom beyond the orthogonalization that the determinant requires.

For the Mulliken rule the outcome can be derived. Let the columns of $C$ be the ion orbitals, each built from the functions of its own atom, and let $M=C^{T}SC$ be their overlap matrix. The density matrix is $P=2CM^{-1}C^{T}$, so

$$N_A=2\sum_{\mu\in A}\sum_i C_{\mu i}\,(M^{-1}C^{T}S)_{i\mu} .$$

For $\mu\in A$, $C_{\mu i}$ vanishes unless orbital $i$ belongs to $A$. For such an orbital, the sum over $\mu\in A$ may be extended to all $\mu$, since the added terms are zero. It then equals $(M^{-1}C^{T}SC)_{ii}=(M^{-1}M)_{ii}=1$. Hence $N_A=2n_A$, with $n_A$ the number of orbitals on $A$. Titanium has nine, so $N=18$ and $q=+4$ exactly. The argument never used the shape of the orbitals, so it also covers ions polarized within their own basis functions. The fall from +4 to +0.92 therefore requires mixing between functions of different atoms.

The other rules behave differently:

| Rule | Ionic control ($e$) | Molecule ($e$) |
|---|---|---|
| Mulliken | +4.00 | +0.92 |
| Löwdin | +2.00 | −0.11 |
| Meta-Löwdin | +3.42 | +1.46 |
| Hirshfeld | +2.14 | +0.65 |

Of the Hirshfeld reduction of 3.35, a part of 1.86 is already present for unmixed ions. The tails of the Cl$^-$ densities enter the region that the rule assigns to a neutral, and hence large, titanium atom. The remaining 1.48 comes from the relaxation of the ionic determinant to the RHF solution, in which polarization of the ions and mixing between atoms are not separated here. Thus small charges have two causes: real redistribution of electrons, and the rule's own way of dividing overlapping densities. For the same reason $B$ is not a pure measure of covalency: for the unmixed ions it is already 1.02 under meta-Löwdin and 3.54 under Löwdin.

The relaxation lowers the energy by 27.4 eV. This includes polarization of the ions as well as mixing, and it is not a bond energy. The control charges, the split into 1.86 and 1.48 and this energy belong to def2-SVP, which has no diffuse functions for the Cl$^-$ anion; since the control depends on the anion's tails, these numbers may shift in a larger basis by an amount not determined here.

A count in space avoids assigning basis functions to atoms. Along the bond, the density has its minimum at 1.016 Å from titanium. A sphere of this radius around the nucleus contains 17.93 electrons in the ionic control and 18.98 in the molecule. About one more electron is near titanium than the unmixed ions would place there. The net charge inside the sphere, $22-18.98\approx+3.0$, is not one more population charge: the sphere leaves out the space between the bonds and beyond, where part of titanium's valence density may lie. It shows again that the answer depends on the region one asks about.

## What moves the charges, and what the real precursor adds

At the same geometry and basis, replacing RHF by the PBE density functional lowers all four charges, by 0.35 to 0.53. Mulliken falls to +0.48 and Hirshfeld to +0.30. The Hirshfeld weights were kept from the Hartree–Fock atoms, and the PBE values come from one coarse integration grid whose effect on the last digit was not determined. This shows how far the charges depend on the treatment of exchange and correlation, since PBE changes both; neither level is a reference for the other. The count from meta-Löwdin and Hirshfeld shares remains +4.

Enlarging the basis on titanium alone to def2-TZVP, at the RHF level, changes the Mulliken, meta-Löwdin and Hirshfeld charges by at most 0.11; the Hirshfeld weights were held fixed. The Löwdin charge moves from −0.11 to −1.08. Such a one-sided enlargement is a test of sensitivity, not an approach to a basis limit, and it shows that the Löwdin number here says much about the basis. The chlorine basis was not varied, and the shares, the probabilities, the d population, the position of the density minimum and the sphere counts are def2-SVP values whose basis dependence was not determined; their last digits should not be read as converged.

In a deposition reactor the precursor is a dilute gas before it reaches the surface, so an isolated molecule is a reasonable starting point there. Adsorption breaks that assumption: chlorine ligands are exchanged for surface oxygen or nitrogen, and the shares must be computed anew. That change, thermal motion and relativity have not been sized here.

The distinction matters as soon as a charge enters a formula. In a point-charge model, the Ti–Cl attraction is proportional to the product of the two charges. Formal charges give $4\times1=4$; the RHF Mulliken charges give $0.921\times0.230=0.21$, about 19 times less. Neither product is the true force between overlapping atoms, but +4 cannot be inserted there merely because it is the oxidation state. For balancing a reaction, +4 is the right number. For a charge, one must name the rule and the level of theory.

## Numbers as computed

```
Model pair: gap 4.0 eV, coupling 2.0 eV, metal share 0.1464
Ti-Cl distance 2.17 angstrom; 103 basis functions, 90 electrons, 45 occupied orbitals
Ti charges in e, columns: Mulliken, Lowdin, meta-Lowdin, Hirshfeld
RHF/def2-SVP                    +0.921   -0.105   +1.461   +0.652
ionic control/def2-SVP          +4.000   +2.000   +3.423   +2.136
PBE/def2-SVP                    +0.480   -0.501   +0.928   +0.298
RHF, def2-TZVP on Ti only       +1.033   -1.077   +1.536   +0.653
shift: ionic to RHF             -3.079   -2.106   -1.962   -1.484
shift: RHF to PBE               -0.442   -0.396   -0.533   -0.353
shift: larger basis on Ti       +0.112   -0.971   +0.074   +0.001
Spread of the four RHF/def2-SVP charges: 1.566 e
Mulliken charge of each Cl, RHF/def2-SVP: -0.230 e
Mulliken d population of Ti, RHF/def2-SVP: 2.008 electrons
Ionic control above RHF energy: 27.38 eV
Lowdin: count +4, charge -0.105 e, sharing index 6.390
  9th to 12th share: 0.991 0.333 0.333 0.333
  13th to 18th share: 0.213 0.171 0.171 0.148 0.148 0.148
  electrons from first 9 shares 17.953, from the rest 4.153
  probability of exactly 18 electrons on Ti: 0.0103; most probable number 22
meta-Lowdin: count +4, charge +1.461 e, sharing index 4.006
  9th to 12th share: 1.000 0.249 0.249 0.249
  13th to 18th share: 0.217 0.132 0.132 0.012 0.012 0.012
  electrons from first 9 shares 17.999, from the rest 2.540
  probability of exactly 18 electrons on Ti: 0.0575; most probable number 20
Hirshfeld: count +4, charge +0.652 e, sharing index 6.392
  9th to 12th share: 0.969 0.237 0.237 0.237
  13th to 18th share: 0.195 0.149 0.149 0.116 0.116 0.116
  electrons from first 9 shares 17.772, from the rest 3.576
  probability of exactly 18 electrons on Ti: 0.0352; most probable number 21
Density minimum on the bond: 1.016 angstrom from Ti
Electrons in that sphere: free Ti4+ 17.724, ionic control 17.926, molecule 18.975
Extra electrons, molecule minus ionic control: 1.050
```
